\section*{Frequencies and effective mass of a tensioned rectangular membrane}

\subsection*{Premises and conventions}

I take a flat film that spans the rectangle $\Omega$ given by $0\le x\le a$, $0\le y\le b$. The material point that rests at $(x,y)$ is displaced by $u$ along $x$, by $v$ along $y$ and by $w$ normal to the plane. A dot denotes a time derivative, and subscripts $x$ and $y$ on $u$, $v$, $w$ denote partial derivatives. The frequency $f$ and the angular frequency $\omega$ are related by $\omega=2\pi f$. I work from six premises.

\begin{enumerate}
\item The film is uniform and elastic, with thickness $h$ and density $\rho$ at rest. Its mass per area is $\rho_A=\rho h$, and the suspended film mass is $M=\rho_A ab$.
\item At rest it carries a uniform, isotropic in-plane tensile stress $\sigma>0$. The tension, a force per length, is $S=\sigma h$.
\item All four edges are fixed: $u=v=w=0$ on the boundary of $\Omega$.
\item The film is a membrane: its elastic energy depends on the stretching of the sheet and contains no bending term.
\item The displacement gradients are small, and I keep the energy to second order in them.
\item There is no damping, and no fluid moves with the film. The external load is a prescribed pressure $p(x,y,t)$, counted positive along $w$ and independent of the displacement.
\end{enumerate}

\subsection*{Energy of the deflected film}

The displaced point lies at $\mathbf r=(x+u,\,y+v,\,w)$. I measure deformation from the tensioned rest state by the Green strain $E_{ij}=\tfrac12(\partial_i\mathbf r\cdot\partial_j\mathbf r-\delta_{ij})$, where $i$ and $j$ stand for $x$ or $y$. Its components are
\begin{equation}
\begin{aligned}
E_{xx}&=u_x+\tfrac12\left(u_x^2+v_x^2+w_x^2\right),\\
E_{yy}&=v_y+\tfrac12\left(u_y^2+v_y^2+w_y^2\right),\\
E_{xy}&=\tfrac12\left(u_y+v_x+u_xu_y+v_xv_y+w_xw_y\right).
\end{aligned}
\label{eq:strain}
\end{equation}
Let $W$ be the elastic energy per rest area, counted from the rest state. Its derivative with respect to $E_{ij}$ at zero strain is the rest tension, which is $S\delta_{ij}$ by premise 2. With premise 4 the expansion of $W$ is therefore
\begin{equation}
W=S\,(E_{xx}+E_{yy})+Q,
\label{eq:W}
\end{equation}
where $Q$ collects the terms of second and higher order in the strain and contains the elastic moduli.

In \eqref{eq:strain}, $w$ enters through products of two slopes. A term of $Q$ that contains $w$ is thus at least of third order in the gradients, and premise 5 removes it. The first-order term $S(u_x+v_y)$ of \eqref{eq:W} integrates to zero over $\Omega$, by the divergence theorem and the fixed edges. What remains is the sum of a part in $u$ and $v$ and a part in $w$. The kinetic energy splits in the same way, and the pressure does its work on $w$. The transverse motion therefore decouples from the in-plane motion, and its kinetic and potential energies are
\begin{equation}
\mathcal T=\frac{\rho_A}{2}\int_\Omega \dot w^2\,dA,
\qquad
\mathcal U=\frac{S}{2}\int_\Omega\left(w_x^2+w_y^2\right)dA .
\label{eq:energies}
\end{equation}

\subsection*{Equation of motion}

I apply Hamilton's principle to the Lagrangian $\mathcal L=\mathcal T-\mathcal U+\int_\Omega pw\,dA$. The variation $\delta w$ vanishes on the edges and at the initial and final times, so integration by parts in $t$, $x$ and $y$ leaves no boundary terms:
\begin{equation}
\delta\!\int\mathcal L\,dt=\int\!\!\int_\Omega\left[-\rho_A\ddot w+S\,(w_{xx}+w_{yy})+p\right]\delta w\,dA\,dt .
\end{equation}
This must vanish for arbitrary $\delta w$, which requires
\begin{equation}
\rho_A\ddot w=S\,(w_{xx}+w_{yy})+p .
\label{eq:wave}
\end{equation}

\subsection*{Mode shapes and frequencies}

For free vibration I set $p=0$ and try $w=X(x)Y(y)\cos\omega t$. Dividing \eqref{eq:wave} by $Sw$ gives
\begin{equation}
\frac{X''}{X}+\frac{Y''}{Y}=-\frac{\rho_A\omega^2}{S}.
\label{eq:sep}
\end{equation}
The first term is independent of $y$, the second is independent of $x$, and their sum is constant, so each is constant. I write $X''=-\lambda X$ with $X(0)=X(a)=0$. Multiplying by $X$ and integrating by parts gives $\lambda\int_0^aX^2dx=\int_0^aX'^2dx$, so $\lambda>0$ for a nonzero $X$. The condition at $x=0$ selects $X\propto\sin(\sqrt\lambda\,x)$, and the condition at $x=a$ requires $\sqrt\lambda=m\pi/a$ with a positive integer $m$. The same argument for $Y$ gives the wavenumber $n\pi/b$. The product modes are
\begin{equation}
\phi_{mn}(x,y)=\sin\frac{m\pi x}{a}\,\sin\frac{n\pi y}{b},
\qquad m,n=1,2,3,\dots
\label{eq:modes}
\end{equation}
Equation \eqref{eq:sep} now reads $\omega_{mn}^2=\pi^2(S/\rho_A)(m^2/a^2+n^2/b^2)$. Since $S/\rho_A=\sigma h/(\rho h)=\sigma/\rho$, the frequencies are
\begin{equation}
f_{mn}=\frac12\sqrt{\frac{S}{\rho_A}}\sqrt{\frac{m^2}{a^2}+\frac{n^2}{b^2}}
=\frac12\sqrt{\frac{\sigma}{\rho}}\sqrt{\frac{m^2}{a^2}+\frac{n^2}{b^2}} .
\label{eq:freq}
\end{equation}
At fixed stress and density the thickness cancels, because the restoring force and the inertia are both proportional to it. If I hold the tension $S$ and the density fixed instead, the first form gives $f_{mn}\propto h^{-1/2}$.

\subsection*{Effective mass}

To define an effective mass I must choose a coordinate. For a mode of shape $\phi$, I take the displacement $z(t)$ at a reference point $P$ with $\phi(P)\ne0$, so that $w=z\,\phi/\phi(P)$. I define $m_{\mathrm{eff}}(P)$ by $\mathcal T=\tfrac12m_{\mathrm{eff}}(P)\,\dot z^2$. From \eqref{eq:energies},
\begin{equation}
m_{\mathrm{eff}}(P)=\frac{\rho_A}{\phi(P)^2}\int_\Omega\phi^2\,dA ,
\label{eq:meffdef}
\end{equation}
which is unchanged when $\phi$ is multiplied by a constant.

For the integral I use the identities $2\sin\alpha\sin\beta=\cos(\alpha-\beta)-\cos(\alpha+\beta)$ and $2\cos\alpha\cos\beta=\cos(\alpha-\beta)+\cos(\alpha+\beta)$. For integer $l$, the integral of $\cos(l\pi x/a)$ from $0$ to $a$ equals $a$ if $l=0$ and zero otherwise. For positive integers $m$ and $m'$ it follows that
\begin{equation}
\int_0^a\sin\frac{m\pi x}{a}\sin\frac{m'\pi x}{a}\,dx
=\int_0^a\cos\frac{m\pi x}{a}\cos\frac{m'\pi x}{a}\,dx
=\frac a2\,\delta_{mm'} ,
\label{eq:orth}
\end{equation}
and likewise in $y$. Hence $\int_\Omega\phi_{mn}^2\,dA=ab/4$, and \eqref{eq:meffdef} becomes $m_{\mathrm{eff}}(P)=M/[4\phi_{mn}(P)^2]$.

By an antinode I mean a point where $|\phi|$ takes its largest value. For $\phi_{mn}$ that value is 1, reached for example at $x=a/(2m)$, $y=b/(2n)$. Referred to an antinode, the effective mass is
\begin{equation}
m_{\mathrm{eff}}=\frac{\rho_A ab}{4}=\frac M4
\label{eq:meff}
\end{equation}
for every product mode, whatever its indices and the aspect ratio. The quarter is the mean of $\phi_{mn}^2$ over the film, one factor $1/2$ from each direction. A reference point with $|\phi_{mn}(P)|<1$ gives a larger mass.

\subsection*{Reduction to independent oscillators}

By the completeness of the double Fourier sine series, I can expand any deflection of finite energy that vanishes on the edges as
\begin{equation}
w(x,y,t)=\sum_{m,n}q_{mn}(t)\,\phi_{mn}(x,y).
\end{equation}
I insert this into \eqref{eq:energies}. The sine integrals of \eqref{eq:orth} remove the cross terms from $\mathcal T$, and the sine and cosine integrals together remove them from $\mathcal U$. The Lagrangian becomes
\begin{equation}
\mathcal L=\sum_{m,n}\left(\tfrac12m_{\mathrm{eff}}\,\dot q_{mn}^2-\tfrac12K_{mn}q_{mn}^2+F_{mn}q_{mn}\right),
\label{eq:lag}
\end{equation}
with the modal stiffness and force
\begin{equation}
K_{mn}=\frac{\pi^2S}{4}\left(m^2\frac ba+n^2\frac ab\right),
\qquad
F_{mn}=\int_\Omega p\,\phi_{mn}\,dA .
\label{eq:K}
\end{equation}
Each coordinate therefore obeys its own equation,
\begin{equation}
m_{\mathrm{eff}}\,\ddot q_{mn}+K_{mn}q_{mn}=F_{mn},
\label{eq:osc}
\end{equation}
and $K_{mn}/m_{\mathrm{eff}}=\omega_{mn}^2$ reproduces \eqref{eq:freq}. Because the expansion is complete, every free motion is a superposition of these oscillations, and the separation of variables has missed no frequency.

For a uniform pressure the force integral gives
\begin{equation}
F_{mn}=\frac{p\,ab}{\pi^2mn}\left[1-(-1)^m\right]\left[1-(-1)^n\right].
\end{equation}
This equals $4p\,ab/(\pi^2mn)$ when both indices are odd and vanishes otherwise, so a uniform pressure does not drive a mode with an even index.

For an unloaded film in thermal equilibrium at temperature $T$, I apply the classical equipartition theorem to modes with $\hbar\omega_{mn}\ll k_BT$. Each quadratic term $\tfrac12K_{mn}q_{mn}^2$ of the energy has the mean $\tfrac12k_BT$, so the root-mean-square modal displacement is
\begin{equation}
q_{mn}^{\mathrm{rms}}=\sqrt{\frac{k_BT}{K_{mn}}}=\sqrt{\frac{4k_BT}{M\omega_{mn}^2}} .
\label{eq:rms}
\end{equation}

\subsection*{Degenerate modes of the square}

If a frequency belongs to a single pair $(m,n)$, its mode is a product mode and \eqref{eq:meff} applies. If several pairs share a frequency, any linear combination of their shapes is also a mode, and I must return to \eqref{eq:meffdef}. In a square, $f_{mn}=f_{nm}$. With $\xi=\pi x/a$ and $\eta=\pi y/a$, I examine the combination
\begin{equation}
\psi=\phi_{12}+\phi_{21}=4s\,\sin\xi\,\sin\eta,
\qquad s=\tfrac12(\cos\xi+\cos\eta).
\end{equation}
Both sines are nonnegative on the film, and the inequality of the arithmetic and geometric means gives
\begin{equation}
\sin\xi\,\sin\eta\le\tfrac12\left(\sin^2\xi+\sin^2\eta\right)
=1-s^2-\tfrac14(\cos\xi-\cos\eta)^2\le1-s^2 ,
\end{equation}
with equality on the diagonal $\xi=\eta$. Thus $|\psi|\le4|s|(1-s^2)$. This bound is largest where $1-3s^2=0$, and it is attained on the diagonal, so $\max|\psi|=8/(3\sqrt3)$. By \eqref{eq:orth}, $\int_\Omega\psi^2dA=a^2/2$. Referred to an antinode of $\psi$, the effective mass is
\begin{equation}
m_{\mathrm{eff}}^{\psi}=\frac M2\cdot\frac{27}{64}=\frac{27}{128}\,M<\frac M4 .
\label{eq:mpsi}
\end{equation}
Under premises 1 to 6, then, \eqref{eq:freq} gives the whole transverse spectrum, while the quarter rule \eqref{eq:meff} holds for the product modes and can fail for their degenerate combinations.

\subsection*{Illustration: a model graphene monolayer}

I take a sheet over a square trench of side $a=b=5\,\mu\mathrm m$, fixed along all four edges, at $T=300\,\mathrm K$. I model the monolayer as a honeycomb lattice of carbon atoms of mass $m_C=12\,\mathrm{amu}$, with an assumed bond length $d=0.14\,\mathrm{nm}$ and an assumed tension $S=0.1\,\mathrm{N/m}$. The numbers that follow belong to this model.

The primitive cell holds two atoms and is spanned by two vectors of length $\sqrt3\,d$ at an angle $\pi/3$. Its area is $3\sqrt3\,d^2/2$, so
\begin{equation}
\rho_A=\frac{4m_C}{3\sqrt3\,d^2}=7.83 \times 10^{-7}\,\mathrm{kg/m^2}.
\end{equation}
I need not assign a thickness to the sheet, since $S$ and $\rho_A$ fix the ratio $\sqrt{\sigma/\rho}=\sqrt{S/\rho_A}=357\,\mathrm{m/s}$. Equations \eqref{eq:freq}, \eqref{eq:K} and \eqref{eq:rms} give the four lowest distinct frequencies with their stiffnesses and thermal displacements. For the highest of them $\hbar\omega/(k_BT)=1.8 \times 10^{-5}$, so the condition for equipartition is met.

\begin{center}
\begin{tabular}{cccc}
\hline
$(m,n)$ & $f_{mn}$ (MHz) & $K_{mn}$ (N/m) & $q_{mn}^{\mathrm{rms}}$ (nm)\\
\hline
$(1,1)$ & $50.6$ & $0.493$ & $0.0916$\\
$(1,2)$, $(2,1)$ & $79.9$ & $1.23$ & $0.0579$\\
$(2,2)$ & $101$ & $1.97$ & $0.0458$\\
$(1,3)$, $(3,1)$ & $113$ & $2.47$ & $0.0410$\\
\hline
\end{tabular}
\end{center}

The suspended mass is $M=1.96 \times 10^{-17}\,\mathrm{kg}$. Every product mode in the table, from the fundamental at $50.6\,\mathrm{MHz}$ upward, has the antinode effective mass
\begin{equation}
m_{\mathrm{eff}}=\frac M4=4.89 \times 10^{-18}\,\mathrm{kg}.
\end{equation}
The combination $\phi_{12}+\phi_{21}$ vibrates at the same $79.9\,\mathrm{MHz}$ as its two components, but by \eqref{eq:mpsi} its antinode effective mass is $4.13 \times 10^{-18}\,\mathrm{kg}$.